# Is NiSi stable against excess silicon? Formation enthalpies and the convex hull: a numerical check

```python
"""
Result under test: for NiSi + Si -> NiSi2 the reaction enthalpy is
    D = 3*h(NiSi2) - 2*h(NiSi),
so NiSi2 is favoured beside excess Si when h(NiSi2) < (2/3)*h(NiSi),
even if NiSi has the more negative h.
Symbols: h = formation enthalpy per atom (eV), relative to solid Ni and Si;
x = atomic fraction of Si; mu = Si chemical potential relative to solid Si;
D = enthalpy per NiSi2 formula unit (eV); gamma = interface energy;
g = enthalpy released per volume of NiSi2. Material inputs are rough values.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import e, k
from scipy.integrate import quad
from scipy.optimize import linprog, minimize_scalar
from scipy.spatial import ConvexHull

ATOMS = {"Ni": (1, 0), "Ni2Si": (2, 1), "NiSi": (1, 1),
         "NiSi2": (1, 2), "Si": (0, 1)}
h = {"Ni": 0.0, "Ni2Si": -0.49, "NiSi": -0.45, "NiSi2": -0.31, "Si": 0.0}
rng = np.random.default_rng(5)


def equilibrium(n_ni, n_si, enthalpy):
    """Minimize total enthalpy over phase amounts at fixed atom counts."""
    names = list(enthalpy)
    cost = [sum(ATOMS[s]) * enthalpy[s] for s in names]
    balance = np.array([ATOMS[s] for s in names], dtype=float).T
    result = linprog(cost, A_eq=balance, b_eq=[n_ni, n_si],
                     bounds=(0, None), method="highs")
    assert result.success
    return result.fun, dict(zip(names, result.x))


def hull_phases(enthalpy):
    """Names of phases at vertices of the convex hull, ordered by x."""
    names = list(enthalpy)
    points = np.array([[ATOMS[s][1] / sum(ATOMS[s]), enthalpy[s]]
                       for s in names])
    vertices = ConvexHull(points).vertices
    return [names[i] for i in sorted(vertices, key=lambda i: points[i, 0])]


def hull_height(x, enthalpy):
    names = hull_phases(enthalpy)
    xs = [ATOMS[s][1] / sum(ATOMS[s]) for s in names]
    return np.interp(x, xs, [enthalpy[s] for s in names])


# Balance the reaction from atom counts alone.
matrix = sp.Matrix([ATOMS[s] for s in ("NiSi", "Si", "NiSi2")]).T
null_vectors = matrix.nullspace()
assert len(null_vectors) == 1
coefficients = list(null_vectors[0] / null_vectors[0][2])
assert coefficients == [-1, -1, 1]

# The formula for D equals the total-energy difference for arbitrary energies.
for _ in range(50):
    e_ni, e_si, e_mono, e_di = rng.uniform(-20, 0, 4)
    h_mono = (e_mono - e_ni - e_si) / 2
    h_di = (e_di - e_ni - 2 * e_si) / 3
    assert abs((e_di - e_mono - e_si) - (3 * h_di - 2 * h_mono)) < 1e-11

# Two-thirds criterion against constrained minimization.
outcomes = {True: 0, False: 0}
for _ in range(200):
    h_mono = rng.uniform(-0.6, -0.2)
    h_di = rng.uniform(h_mono, 0)
    if abs(h_di - 2 * h_mono / 3) < 1e-4:
        continue
    trial = {"Ni": 0.0, "NiSi": h_mono, "NiSi2": h_di, "Si": 0.0}
    amounts = equilibrium(1, 2, trial)[1]
    found = amounts["NiSi2"] > 0.5
    assert found == (h_di < 2 * h_mono / 3)
    outcomes[found] += 1
assert min(outcomes.values()) > 20

# With excess Si, the winner has the lowest enthalpy per Ni atom.
compounds = ("Ni2Si", "NiSi", "NiSi2")
winners = set()
for _ in range(200):
    trial = {"Ni": 0.0, "Si": 0.0}
    trial.update({s: rng.uniform(-0.6, -0.1) for s in compounds})
    per_ni = {s: sum(ATOMS[s]) * trial[s] / ATOMS[s][0] for s in compounds}
    ordered = sorted(per_ni.values())
    if ordered[1] - ordered[0] < 1e-4:
        continue
    best = min(per_ni, key=per_ni.get)
    amounts = equilibrium(1, 10, trial)[1]
    assert abs(amounts[best] * ATOMS[best][0] - 1) < 1e-6
    winners.add(best)
assert len(winners) == 3

# Worked example: reaction, hull and phase amounts.
D = 3 * h["NiSi2"] - 2 * h["NiSi"]
without_di = {s: v for s, v in h.items() if s != "NiSi2"}
energy_without = equilibrium(1, 2, without_di)[0]
energy_with = equilibrium(1, 2, h)[0]
assert h["NiSi"] < h["NiSi2"] and D < 0
assert abs(energy_with - energy_without - D) < 1e-9
tie_height = hull_height(2 / 3, without_di)
distance = h["NiSi2"] - tie_height
assert abs(distance - D / 3) < 1e-12
assert hull_phases(h) == ["Ni", "Ni2Si", "NiSi", "NiSi2", "Si"]
mixtures = {n: equilibrium(1, n, h)[1] for n in (1, 1.5, 10)}
assert abs(mixtures[1]["NiSi"] - 1) < 1e-7
assert abs(mixtures[1.5]["NiSi"] - 0.5) < 1e-7
assert abs(mixtures[1.5]["NiSi2"] - 0.5) < 1e-7
assert abs(mixtures[10]["NiSi2"] - 1) < 1e-7
assert abs(mixtures[10]["Si"] - 8) < 1e-7

# Hypothetical opposite case.
alternative = dict(h, NiSi2=-0.29)
D_alt = 3 * alternative["NiSi2"] - 2 * alternative["NiSi"]
assert D_alt > 0 and "NiSi2" not in hull_phases(alternative)
assert equilibrium(1, 2, alternative)[1]["NiSi2"] < 1e-8

# Scan the Si reservoir and locate the NiSi stability window.
step = 0.0005
mu_grid = np.arange(-0.6, step / 2, step)
grand = np.array([[(sum(ATOMS[s]) * h[s] - ATOMS[s][1] * mu) / ATOMS[s][0]
                   for s in ("Ni",) + compounds] for mu in mu_grid])
stable_mu = mu_grid[np.argmin(grand, axis=1) == 2]
mu_upper = h["NiSi"] + (1 - 1 / 2) * (h["NiSi2"] - h["NiSi"]) / (2/3 - 1/2)
mu_lower = h["Ni2Si"] + (1 - 1/3) * (h["NiSi"] - h["Ni2Si"]) / (1/2 - 1/3)
assert abs(stable_mu[-1] - mu_upper) < 1.1 * step
assert abs(stable_mu[0] - mu_lower) < 1.1 * step
assert abs(mu_upper - D) < 1e-12


def reaction_range(error):
    values = [3 * (h["NiSi2"] + a) - 2 * (h["NiSi"] + b)
              for a, b in itertools.product((-error, error), repeat=2)]
    return min(values), max(values)


rounding_range = reaction_range(0.005)
data_range = reaction_range(0.02)
assert rounding_range[1] < 0 < data_range[1]

# Uniform phonon stiffening that cancels D; 9 modes per formula unit.
T_hot, T_form = 1000.0, 700.0
kT = k * T_hot / e
stiffening = np.exp(-D / (9 * kT))
phonon = 0.040


def oscillator_free_energy(quantum):
    levels = (np.arange(2000) + 0.5) * quantum
    return -kT * np.log(np.sum(np.exp(-levels / kT)))


vibration_shift = 9 * (oscillator_free_energy(stiffening * phonon)
                       - oscillator_free_energy(phonon))
# Five percent allows for the quantum correction to the classical formula.
assert abs(vibration_shift / (-D) - 1) < 0.05

# Work of a pressure shared by all three phases, not of stress in a clamped
# film; the integral includes compression of each phase.
volume = {"NiSi": 0.024, "Si": 0.020, "NiSi2": 0.040}  # nm^3 per formula
bulk = {"NiSi": 160.0, "Si": 100.0, "NiSi2": 160.0}    # GPa
sign = {"NiSi": -1, "Si": -1, "NiSi2": 1}
to_eV = 1e9 * 1e-27 / e
delta_volume = sum(sign[s] * volume[s] for s in volume)
pressure = 1.0
pressure_shift = pressure * delta_volume * to_eV
integrated = quad(lambda p: sum(sign[s] * volume[s] * np.exp(-p / bulk[s])
                                for s in volume), 0, pressure)[0] * to_eV
# Three percent allows for the neglected compressibility.
assert abs(integrated / pressure_shift - 1) < 0.03

# Homogeneous spherical nucleus, using D as the driving force. Misfit strain
# energy is left out; unless the misfit relaxes, it can exceed g.
gamma_si = 0.10
gamma = gamma_si * 1e-18 / e
g = -D / volume["NiSi2"]
barrier = 16 * np.pi * gamma**3 / (3 * g**2)
radius = 2 * gamma / g
maximum = minimize_scalar(
    lambda r: -(4 * np.pi * r**2 * gamma - 4 * np.pi * r**3 * g / 3),
    bounds=(0, 10), method="bounded", options={"xatol": 1e-9})
assert abs(-maximum.fun / barrier - 1) < 1e-6
assert abs(maximum.x / radius - 1) < 1e-4

# Thickness changes at constant area.
film = 20.0
si_used = film * volume["Si"] / volume["NiSi"]
di_made = film * volume["NiSi2"] / volume["NiSi"]

print("Reaction coefficients NiSi, Si, NiSi2:", *coefficients)
for name in compounds:
    per_ni_value = sum(ATOMS[name]) * h[name] / ATOMS[name][0]
    print(f"{name}: h = {h[name]:.2f} eV/atom; "
          f"per Ni atom = {per_ni_value:.3f} eV")
print(f"Enthalpy of NiSi + Si = {energy_without:.2f} eV")
print(f"Enthalpy of NiSi2 = {energy_with:.2f} eV per formula")
print(f"Reaction enthalpy D = {D:.3f} eV per NiSi2")
print(f"NiSi-Si tie line at x=2/3: {tie_height:.3f} eV/atom")
print(f"NiSi2 relative to tie line: {distance:.3f} eV/atom")
print("Hull phases:", ", ".join(hull_phases(h)))
for n_si, amounts in mixtures.items():
    present = ", ".join(f"{v:.2f} {s}" for s, v in amounts.items()
                        if v > 1e-7)
    print(f"1 Ni + {n_si} Si gives: {present}")
print(f"NiSi window in mu_Si: {mu_lower:.3f} to {mu_upper:.3f} eV")
print(f"Hypothetical h(NiSi2) = {alternative['NiSi2']:.2f} eV/atom")
print(f"Hypothetical reaction enthalpy = {D_alt:.3f} eV per NiSi2")
print(f"Hypothetical height above hull = {D_alt / 3:.3f} eV/atom")
print("Hypothetical hull:", ", ".join(hull_phases(alternative)))
print(f"D range, input error 0.005 eV/atom: "
      f"{rounding_range[0]:.3f} to {rounding_range[1]:.3f} eV")
print(f"D range, input error 0.02 eV/atom: "
      f"{data_range[0]:.3f} to {data_range[1]:.3f} eV")
print(f"Initial NiSi film = {film:.0f} nm")
print(f"Si consumed = {si_used:.1f} nm; NiSi2 made = {di_made:.1f} nm")
print(f"kT at {T_hot:.0f} K = {kT:.4f} eV")
print(f"Mode stiffening that cancels D = {100 * (stiffening - 1):.1f} %")
print(f"Test phonon quantum = {phonon:.3f} eV")
print(f"Level-sum free-energy shift = {vibration_shift:.4f} eV")
for name in volume:
    print(f"Volume of {name} = {volume[name]:.3f} nm^3 per formula")
print(f"Reaction volume = {delta_volume:.3f} nm^3 per NiSi2")
print(f"Shift at +{pressure:.0f} GPa pressure = {pressure_shift:.3f} eV")
print(f"Same shift with compressible phases = {integrated:.4f} eV")
print(f"Interface energy = {gamma_si:.2f} J/m^2 = {gamma:.3f} eV/nm^2")
print(f"Driving force g = {g:.2f} eV/nm^3")
print(f"Critical radius = {radius:.2f} nm")
print(f"Homogeneous nucleation barrier = {barrier:.2f} eV")
for temperature in (T_form, T_hot):
    print(f"Barrier/kT at {temperature:.0f} K = "
          f"{barrier * e / (k * temperature):.0f}")
print("tests ok")
```

It prints:

```
Reaction coefficients NiSi, Si, NiSi2: -1 -1 1
Ni2Si: h = -0.49 eV/atom; per Ni atom = -0.735 eV
NiSi: h = -0.45 eV/atom; per Ni atom = -0.900 eV
NiSi2: h = -0.31 eV/atom; per Ni atom = -0.930 eV
Enthalpy of NiSi + Si = -0.90 eV
Enthalpy of NiSi2 = -0.93 eV per formula
Reaction enthalpy D = -0.030 eV per NiSi2
NiSi-Si tie line at x=2/3: -0.300 eV/atom
NiSi2 relative to tie line: -0.010 eV/atom
Hull phases: Ni, Ni2Si, NiSi, NiSi2, Si
1 Ni + 1 Si gives: 1.00 NiSi
1 Ni + 1.5 Si gives: 0.50 NiSi, 0.50 NiSi2
1 Ni + 10 Si gives: 1.00 NiSi2, 8.00 Si
NiSi window in mu_Si: -0.330 to -0.030 eV
Hypothetical h(NiSi2) = -0.29 eV/atom
Hypothetical reaction enthalpy = 0.030 eV per NiSi2
Hypothetical height above hull = 0.010 eV/atom
Hypothetical hull: Ni, Ni2Si, NiSi, Si
D range, input error 0.005 eV/atom: -0.055 to -0.005 eV
D range, input error 0.02 eV/atom: -0.130 to 0.070 eV
Initial NiSi film = 20 nm
Si consumed = 16.7 nm; NiSi2 made = 33.3 nm
kT at 1000 K = 0.0862 eV
Mode stiffening that cancels D = 3.9 %
Test phonon quantum = 0.040 eV
Level-sum free-energy shift = 0.0306 eV
Volume of NiSi = 0.024 nm^3 per formula
Volume of Si = 0.020 nm^3 per formula
Volume of NiSi2 = 0.040 nm^3 per formula
Reaction volume = -0.004 nm^3 per NiSi2
Shift at +1 GPa pressure = -0.025 eV
Same shift with compressible phases = -0.0247 eV
Interface energy = 0.10 J/m^2 = 0.624 eV/nm^2
Driving force g = 0.75 eV/nm^3
Critical radius = 1.66 nm
Homogeneous nucleation barrier = 7.24 eV
Barrier/kT at 700 K = 120
Barrier/kT at 1000 K = 84
tests ok
```
